\section*{Diffusion-Limited Fluorination: The Stefan Problem and the Quasi-Steady Error}

\section{Fluoride growth limited by diffusion}

Suppose that the thickness $h$ of a fluoride film is followed during exposure, before any purge, and that $h^2$ is found proportional to $t$. The usual parabolic law then turns the slope into a diffusivity. That law assumes that the reactant profile in the film is always steady, so it leaves out the reactant needed to fill the film. The resulting error cannot be seen in the data, because the full diffusion problem also gives $h^2\propto t$, only with a smaller coefficient. A perfect straight line therefore does not show that the coefficient has been read correctly. The size of the error has to be calculated.

\subsection{The moving-boundary problem}

In the fluorination step of thermal atomic layer etching, reactant enters the outer surface of the fluoride, diffuses through it and reacts with the material beneath. Let $x$ be the depth below the outer surface and $c(x,t)$ the number of mobile reactant atoms per volume. Each volume of fluoride also holds $n$ bound reactant atoms, which do not move. The model assumes a planar film, a neutral mobile species, a constant diffusivity $D$, a surface concentration held at $c_s$, and an interface reaction so fast that $c$ vanishes there. No fluoride is removed during the step, and $h(0)=0$.

New fluoride forms at the inner interface. If it occupies more volume than the material it replaces, the existing film is pushed outward as a rigid body. In coordinates fixed to that film there is no convection, and
\begin{align}
\frac{\partial c}{\partial t}&=D\frac{\partial^2c}{\partial x^2},\qquad 0<x<h(t), \label{diff}\\
c(0,t)&=c_s,\qquad c(h,t)=0, \label{bc}\\
n\frac{dh}{dt}&=-D\left.\frac{\partial c}{\partial x}\right|_{x=h}. \label{stefan}
\end{align}
Equation \eqref{stefan} counts atoms: a layer $dh$ binds $n\,dh$ atoms per area, and these arrive by diffusion. The minus sign makes the inward flux positive, since $c$ falls with depth. The new layer needs no additional mobile atoms because $c(h,t)=0$. The problem has one dimensionless parameter,
\begin{equation}
S=\frac{c_s}{n}. \label{S}
\end{equation}

\subsection{Similarity solution}

With $h(0)=0$ and constant $c_s$, no fixed length enters the problem. We therefore seek a solution $c=f(\eta)$ with $\eta=x/(2\sqrt{Dt})$. The chain rule gives
\begin{equation}
\frac{\partial c}{\partial t}=-\frac{\eta}{2t}f',\qquad
\frac{\partial^2c}{\partial x^2}=\frac{f''}{4Dt}.
\end{equation}
Inserting these in \eqref{diff} and multiplying by $4t$ gives $f''+2\eta f'=0$. Hence $f'=Ae^{-\eta^2}$, and with $f(0)=c_s$,
\begin{equation}
f(\eta)=c_s+\frac{\sqrt\pi}{2}A\,\mathrm{erf}\,\eta .
\end{equation}
The interface is where $f=0$, which is a fixed value $\eta=\lambda$. Thus
\begin{equation}
h=2\lambda\sqrt{Dt},\qquad
c=c_s\left[1-\frac{\mathrm{erf}\,\eta}{\mathrm{erf}\,\lambda}\right],\qquad
A=-\frac{2c_s}{\sqrt\pi\,\mathrm{erf}\,\lambda}. \label{sim}
\end{equation}
It remains to satisfy \eqref{stefan}. Its left side is $n\lambda\sqrt{D/t}$. Its right side is $-D\,Ae^{-\lambda^2}/(2\sqrt{Dt})$, so
\begin{equation}
n\lambda\sqrt{\frac Dt}=\frac{c_s e^{-\lambda^2}}{\sqrt\pi\,\mathrm{erf}\,\lambda}\sqrt{\frac Dt}.
\end{equation}
The time dependence cancels, which confirms the similarity form, and leaves
\begin{equation}
\sqrt\pi\,\lambda e^{\lambda^2}\mathrm{erf}\,\lambda=S. \label{root}
\end{equation}
For $\lambda>0$ each factor on the left increases with $\lambda$. The product rises from zero without limit, so every $S>0$ gives one positive root.

\subsection{The quasi-steady law and its error}

If storage of mobile reactant is ignored, $\partial c/\partial t$ is dropped from \eqref{diff}. The profile is then the straight line $c_s(1-x/h)$, and \eqref{stefan} becomes $n\,dh/dt=Dc_s/h$. Multiplying by $h/n$ and integrating from $h=0$ gives the quasi-steady thickness
\begin{equation}
h_q=\sqrt{2SDt}. \label{hq}
\end{equation}

To compare it with \eqref{sim}, expand \eqref{root} for small $\lambda$. Define $w=(\sqrt\pi/2)e^{\lambda^2}\mathrm{erf}\,\lambda$, so that $S=2\lambda w$. Differentiation gives $w'=1+2\lambda w$, with $w(0)=0$. Put $w=\sum_k a_k\lambda^{2k+1}$. Matching powers gives $a_0=1$ and $(2k+1)a_k=2a_{k-1}$, hence $a_k=2^k/(2k+1)!!$. With $y=2\lambda^2$,
\begin{equation}
S=\sum_{k=0}^{\infty}\frac{y^{k+1}}{(2k+1)!!}=y+\frac{y^2}{3}+\frac{y^3}{15}+\cdots. \label{series}
\end{equation}
Now set $y=S+aS^2+bS^3+\cdots$. The terms in $S^2$ require $a+1/3=0$. Those in $S^3$ require $b+2a/3+1/15=0$, so $b=2/9-1/15=7/45$. Therefore
\begin{equation}
\frac yS=1-\frac S3+\frac{7S^2}{45}+O(S^3). \label{inverse}
\end{equation}
From \eqref{sim} and \eqref{hq}, $h^2=4\lambda^2Dt=2yDt$ and $h_q^2=2SDt$, so $h_q/h=(y/S)^{-1/2}$. Using $(1+\varepsilon)^{-1/2}=1-\varepsilon/2+3\varepsilon^2/8+\cdots$ with $\varepsilon=-S/3+7S^2/45$,
\begin{align}
\frac{h_q}{h}&=1+\frac S6-\frac{7S^2}{90}+\frac{S^2}{24}+O(S^3)\nonumber\\
&=1+\frac S6-\frac{13S^2}{360}+O(S^3). \label{main}
\end{align}
The quasi-steady law thus overestimates the thickness, relative to the solution of the full model, by $S/6$ to leading order. For the fit described at the start, \eqref{inverse} gives $h^2/(2t)=SD(1-S/3+\cdots)$. Reading this slope as $SD$ makes the inferred diffusivity too small by a relative $S/3$ when $S$ is known.

\subsection{Where the factor of six comes from}

The same result follows from a balance that shows its cause. Define the first moment of the mobile reactant,
\begin{equation}
M(t)=\int_0^h x\,c(x,t)\,dx. \label{moment}
\end{equation}
When $M$ is differentiated, the moving upper limit contributes $h\,c(h,t)\,dh/dt=0$. Equation \eqref{diff} and one integration by parts then give
\begin{align}
\frac{dM}{dt}&=D\int_0^h x\frac{\partial^2c}{\partial x^2}dx
=D\left[x\frac{\partial c}{\partial x}-c\right]_0^h\nonumber\\
&=Dh\left.\frac{\partial c}{\partial x}\right|_h+D\,c(0,t)
=-nh\frac{dh}{dt}+D\,c(0,t), \label{rate}
\end{align}
where the last step uses \eqref{stefan}. During the exposure $c(0,t)=c_s$. Integration from $t=0$, where $h$ and $M$ vanish, yields
\begin{equation}
\frac{nh^2}{2}+M=Dc_st. \label{balance}
\end{equation}
The first term is the sum of the depths of all bound atoms per area, and $M$ is the same sum for the mobile atoms. Diffusion increases the total at the rate $Dc_s$, whatever the shape of the profile. The quasi-steady law assigns the whole total to bound atoms, and so makes the film too thick.

For small $S$ the profile is nearly straight, and
\begin{equation}
M\simeq c_s\int_0^h x\left(1-\frac xh\right)dx=\frac{c_sh^2}{6}. \label{linear}
\end{equation}
Then \eqref{balance} gives $h^2(1+S/3)\simeq2SDt=h_q^2$, and the square root turns $S/3$ into $S/6$. The curvature of the profile changes $M$ by a relative amount of order $\lambda^2\sim S/2$, so it affects $h$ only at order $S^2$.

The balance also gives a bound for any $S$. In \eqref{sim}, $f'<0$ and $f''=-2\eta f'>0$ inside the film. The profile is convex and lies below the straight line joining its ends, so $0<M<c_sh^2/6$. Hence
\begin{equation}
1<\frac{h_q}{h}<\sqrt{1+\frac S3}<1+\frac S6. \label{bound}
\end{equation}
The last inequality holds because $(1+S/6)^2=1+S/3+S^2/36$. Thus $S/6$ is both the leading error and an upper bound on it.

Roots of \eqref{root} show how the estimate wears out. At $S=0.10$ the overestimate is $1.632\,\%$, against $S/6=1.667\,\%$; the second-order term lowers the estimate by $0.036$ percentage points, to $1.631\,\%$. At $S=1$ the overestimate is $14.0\,\%$, while $S/6$ gives $16.7\,\%$.

In the opposite limit, $S\gg1$, the root $\lambda$ is large and $\mathrm{erf}\,\lambda\to1$. The logarithm of \eqref{root} is then $\lambda^2+\ln(\sqrt\pi\lambda)\simeq\ln S$, so $\lambda\sim\sqrt{\ln S}$. The thickness grows only as the square root of the logarithm of the concentration ratio, as $h\sim2\sqrt{Dt\ln S}$, whereas $h_q$ grows as $\sqrt S$. This form is approached slowly: the root lies $14\,\%$ below $\sqrt{\ln S}$ at $S=100$ and $9\,\%$ below it at $S=10^4$. Storage, not binding, then takes most of the reactant. This limit would need far more mobile than bound reactant at the surface, where a constant $D$ and an unchanged fluoride lattice are doubtful.

\subsection{What happens during the purge}

Etching uses pulses, and the film still contains mobile reactant when a pulse ends at $t_p$. The final thickness depends on what the outer surface does next. Two limiting cases can be solved, both with $D$ unchanged, a fast interface reaction and a purge much longer than $h^2/D$.

In an open purge, reactant leaves the outer surface so readily that $c(0,t)=0$. Equation \eqref{rate} then says that $nh^2/2+M$ stays constant at its value $Dc_st_p$. The thickness remains bounded, the mobile reactant drains through both faces, and $M\to0$. The final thickness is
\begin{equation}
h_{\rm open}=\sqrt{2SDt_p}=h_q(t_p). \label{open}
\end{equation}
The quasi-steady law, wrong at the end of the pulse, is right after this purge: the moment it had wrongly assigned to bound atoms has by then become bound.

In a sealed purge no reactant crosses the outer surface, and all that is stored finally reacts. The stored amount at the end of the pulse follows from \eqref{sim} and $\int_0^\lambda\mathrm{erf}\,\eta\,d\eta=\lambda\,\mathrm{erf}\,\lambda-(1-e^{-\lambda^2})/\sqrt\pi$:
\begin{equation}
Q=\int_0^hc\,dx=2\sqrt{Dt_p}\;c_s\frac{1-e^{-\lambda^2}}{\sqrt\pi\,\mathrm{erf}\,\lambda}. \label{stored}
\end{equation}
Division by $nh=2n\lambda\sqrt{Dt_p}$ and use of \eqref{root} give
\begin{equation}
\frac{Q}{nh}=\frac{S(1-e^{-\lambda^2})}{\sqrt\pi\,\lambda\,\mathrm{erf}\,\lambda}
=e^{\lambda^2}-1. \label{ratio}
\end{equation}
Since $nh_{\rm sealed}=nh+Q$,
\begin{equation}
h_{\rm sealed}=h\,e^{\lambda^2}=h\left[1+\frac S2+O(S^2)\right]. \label{sealed}
\end{equation}
Relative to $h$, storage adds $S/2$ here but $S/6$ in the open case, because part of the stored reactant then escapes. The statement that the parabolic law overestimates by $S/6$ therefore applies at the end of the exposure. The same holds for a fitted diffusivity. Thicknesses measured after an open purge return $D$ without bias. After a sealed purge $h_{\rm sealed}^2/(2SDt_p)=(y/S)e^{y}=1+2S/3+\cdots$, so the inferred $D$ is too large.

These results were tested at $S=0.5$ by solving \eqref{diff}--\eqref{stefan} on 150 intervals that stretch with the film, without assuming similarity. The run began with a film of thickness $0.001\sqrt{Dt_p}$ and a linear profile. At the end of the pulse it gave $h/\sqrt{Dt_p}=0.9296$, so that $h_q/h=1/0.9296=1.076$, in agreement with the $7.58\,\%$ overestimate from \eqref{root}. After purges lasting $12h^2/D$, the open case gave $1.0000$, as \eqref{open} requires. The sealed case gave $1.1537$. Its ratio to the pulse-end value is $1.241$, equal to $e^{\lambda^2}$ with $\lambda=0.9296/2$.

\subsection{Example: fluorinating nickel}

Consider nickel exposed to F$_2$ at $573$ K and $1$ Torr for $10$ s, forming NiF$_2$. The mobile species is taken to be neutral atomic fluorine. The values $D=50$ nm$^2$/s and $c_s=1$ nm$^{-3}$ are assumed. This $c_s$ is large. It is about $6\times10^4$ times the density of F$_2$ in the gas, $P/(k_BT)=1.7\times10^{-5}$ nm$^{-3}$, and the density of free F atoms in the gas is far smaller still. It therefore requires strong uptake by the film, and a smaller $c_s$ would reduce $S$ and the storage correction in proportion. A rough density of $4.7$ g/cm$^3$ for NiF$_2$, with two fluorine atoms per formula unit, gives
\begin{equation}
n=\frac{2(4.7)(6.0221\times10^{23})}{96.69}\ \mathrm{cm^{-3}}=58.55\ \mathrm{nm^{-3}},
\end{equation}
and $S=1/58.55=0.0171$. The root of \eqref{root} is $\lambda=0.09215$. With $\sqrt{Dt}=\sqrt{500}=22.36$ nm,
\begin{align}
h&=2(0.09215)(22.36)=4.12\ \mathrm{nm},\\
h_q&=\sqrt{2(0.01708)(500)}=4.13\ \mathrm{nm}.
\end{align}
Before rounding the difference is $0.012$ nm, or $0.28\,\%$ of $h$, in agreement with $S/6$. In the balance \eqref{balance}, the bound atoms contribute $58.55(4.121)^2/2=497.2$ nm$^{-1}$ and the mobile atoms $2.8$ nm$^{-1}$. Their sum is $Dc_st=500$ nm$^{-1}$.

With a rough nickel density of $8.9$ g/cm$^3$, the fluoride occupies $3.12$ times the volume of the metal it replaces. The pulse therefore consumes $4.12/3.12=1.32$ nm of nickel. The sealed purge would bring the fluoride to $4.16$ nm. The diffusion time $h^2/D$ is $0.34$ s, so a purge of a few seconds is long in the sense used above.

\subsection{Which neglected effects matter more}

The storage correction is about one twenty-eighth of the mean spacing of NiF$_2$ formula units, $0.324$ nm. It has meaning only as an average over a large area, and other effects can easily exceed it.

\textit{Finite reaction rate.} Let the interface consume a flux $kc_i$, where $c_i$ is the concentration there. In the quasi-steady approximation $D(c_s-c_i)/h=kc_i$, so $c_i=c_sD/(D+kh)$ and $n\,dh/dt=Dc_s/(h+D/k)$. Integration gives
\begin{equation}
h^2+\frac{2D}{k}h=h_q^2,\qquad h=\sqrt{h_q^2+\frac{D^2}{k^2}}-\frac Dk. \label{reaction}
\end{equation}
For an assumed $k=200$ nm/s, $D/k=0.25$ nm and the thickness is $5.9\,\%$ below $h_q$. For large $k$ the relative loss is about $D/(kh_q)$. It equals $S/6$ at $k=6D/(Sh_q)$, about $4250$ nm/s here.

\textit{Initial film and temperature.} If a film $h_0$ is already present, integrating $n\,dh/dt=Dc_s/h$ from $h_0$ gives $h^2=h_0^2+h_q^2$. For $h_0=0.5$ nm this adds $0.73\,\%$ to $h_q$. If $D$ has an assumed activation energy of $1$ eV and $c_s$ is held fixed, a temperature $5$ K too high adds $9\,\%$, since $h\propto\sqrt D$.

\textit{Gas supply.} By \eqref{ratio} the total uptake is $nhe^{\lambda^2}\propto\sqrt t$, so the inlet flux is $nhe^{\lambda^2}/(2t)=12.2$ nm$^{-2}$\,s$^{-1}$ at the end of the pulse. Kinetic theory gives a supply of $2P/\sqrt{2\pi mk_BT}=4.8\times10^6$ fluorine atoms nm$^{-2}$\,s$^{-1}$, with $m$ the mass of F$_2$. At least $2.6\times10^{-6}$ of them must enter the film. The demand diverges as $t^{-1/2}$ at early times, so a held surface concentration cannot describe the very start.

\textit{Charge.} Suppose that the mobile species carries one elementary charge and that a voltage $V$ across the film drives it inward. With $u=eV/(k_BT)$ and a uniform field, the steady flux is $J=-D\,dc/dx+Duc/h$. Multiplication by $e^{-ux/h}$ gives $d(ce^{-ux/h})/dx=-(J/D)e^{-ux/h}$, and integration across the film with \eqref{bc} gives
\begin{equation}
J=\frac{Dc_s}{h}\,\frac{u}{1-e^{-u}}. \label{drift}
\end{equation}
At fixed $V$, and as long as the field stays uniform and the drift linear in it, growth remains parabolic, with $h$ multiplied by $\sqrt{u/(1-e^{-u})}$. For $V=1$ V, $u=20.3$ and the factor is $4.5$. The field across $4.12$ nm would be $2.4$ MV/cm. At the same voltage it would be $10$ MV/cm across $1$ nm, where linear drift and the insulation of the film are both doubtful, so the factor cannot be trusted for the thinnest films. This estimate far outweighs the storage correction, but it requires other charges in the film to balance those of the mobile ions. Without them, the ions' own charge cannot be ignored: its voltage scale $ec_sh^2/(2\epsilon)$, with $\epsilon$ the permittivity of the film, is about $15$ V for an assumed relative permittivity of $10$, far above the applied $1$ V. The field is then not uniform, growth is no longer parabolic, and by the end of this pulse the gain is much smaller than $4.5$. With the opposite sign of $V$, $u$ changes sign and growth is strongly suppressed.

\subsection{The model beside a real etch}

Nickel does form a protective fluoride in fluorine, but the thickness found here is not a prediction for it, because $D$ and $c_s$ were assumed. Thermal etching can also use HF as the fluorine source, for which the transport values would have to be found separately. On nickel the reaction with HF also releases hydrogen and is only weakly favourable near $573$ K, so the condition $c(h,t)=0$ could not be taken for granted. The $1.32$ nm of metal consumed here is several atomic layers, so the example does not describe removal of one layer per cycle. A full cycle would also need a second step that turns the fluoride into a volatile product. Neutral transport is also only assumed: if ions carry the growth, an electric field can change the thickness by much more than storage does, and growth need not be parabolic when the voltage varies with thickness or the charge of the ions is not balanced. Cracking caused by the threefold volume expansion would open faster paths; its effect has not been estimated.

Within the model, growth slows but does not stop: $dh/dt=h/(2t)$, which is $0.21$ nm/s at the end of this pulse. The exposure time therefore controls the fluoride thickness only when the temperature, the surface concentration and the starting film are the same in every pulse. For $S$ near $0.02$ the quasi-steady law is adequate for choosing that time, provided that $D$ and $c_s$ are known, no fluoride is present at the start, the interface reaction is fast, the mobile species is neutral and the surface concentration is held. The remaining computed values are in the numerical output.

\section*{Computed results}
\begin{verbatim}
Assumed diffusivity D: 50.0 nm^2/s
Assumed surface concentration cs: 1.00 nm^-3
Pulse time: 10.0 s
Temperature: 573 K
F2 pressure: 1.0 Torr
Rough density of Ni: 8.9 g/cm^3
Rough density of NiF2: 4.7 g/cm^3
Molar mass of Ni: 58.69 g/mol
Molar mass of NiF2: 96.69 g/mol
Bound fluorine n: 58.55 nm^-3
Concentration ratio S: 0.01708
Growth root lam: 0.092152
Similarity thickness h: 4.1212 nm
Quasi-steady thickness hq: 4.1329 nm
Difference hq - h: 0.0117 nm
Relative overestimate: 0.2836 %
S/6: 0.2847 %
Fluoride/metal volume ratio: 3.12
Ni consumed by end of pulse: 1.321 nm
First moment of mobile F: 2.8243 nm^-1
Linear-profile moment: 2.8307 nm^-1
Mobile F stored in film: 2.0577 nm^-2
Diffusion time h^2/D: 0.340 s
Final thickness, open purge: 4.1329 nm
Final thickness, sealed purge: 4.1563 nm
S=0.01: overestimate 0.166 %, S/6 0.167 %
S=0.10: overestimate 1.632 %, S/6 1.667 %
S=0.50: overestimate 7.576 %, S/6 8.333 %
S=1.00: overestimate 14.038 %, S/6 16.667 %
Solver at S=0.5, pulse end h/sqrt(Dt): 0.92957
Solver at S=0.5, open purge h/sqrt(Dt): 1.00001
Solver at S=0.5, sealed purge h/sqrt(Dt): 1.15374
Assumed interface rate: 200 nm/s
Thickness loss from that rate: 5.87 %
Rate whose loss equals S/6: 4250 nm/s
Assumed old film: 0.5 nm
Thickness gain from old film: 0.73 %
Assumed activation energy: 1.0 eV
Assumed temperature error: 5 K
Thickness gain from that error: 9.15 %
Assumed film voltage: 1.0 V
Field at thickness h: 2.43 MV/cm
Drift parameter eV/kT: 20.25
Thickness factor from drift: 4.50
F entering at end of pulse: 12.17 nm^-2 s^-1
F supplied by gas impacts: 4.761e+06 nm^-2 s^-1
Needed uptake probability: 2.56e-06
NiF2 formula-unit spacing: 0.324 nm
\end{verbatim}
